The Density at a Heterojunction Interface from a Balance of Forces

Q: An electron gas is pressed by an electric field against a barrier of finite height. Its wavefunctions leak a little into the barrier, so the density n(0) at the interface is not zero. I would expect n(0) to depend on the mass, on the shape of the self-consistent well and on how many subbands are filled. Is there any hope of finding it without solving the Schrödinger and Poisson equations?

A: There is, because n(0) is tied to a force. The step in the band edge acts on the electrons at one plane, z = 0, and the force it exerts is proportional to the density there. In a stationary state that force must balance the force of the electric field, which follows from Gauss's law.

Let the barrier fill z < 0 and the channel z > 0. The potential energy of an electron is

V(z) = U0 θ(−z) + v(z),

where U0 is the band offset, θ is the unit step, and v is the continuous electrostatic (Hartree) energy. The mass m and the permittivity ε are the same on both sides. Motion in the plane separates, and each subband i obeys

−(ħ²/2m) ψᵢ″ + V ψᵢ = Eᵢ ψᵢ,  ∫ψᵢ² dz = 1.

A bound state in one dimension can be taken real. With Nᵢ electrons per area in subband i,

n(z) = Σᵢ Nᵢ ψᵢ(z)²,  Σᵢ Nᵢ = ns.

Q: "Force balance" is a classical phrase. And the force of a step is a delta function, which I would rather not differentiate.

A: Then we treat the two sides separately and join them. For one subband, dropping the index, define

P(z) = (ħ²/2m) ψ′² + (E − V) ψ².

Away from z = 0 its derivative is

P′ = (ħ²/m) ψ′ψ″ + 2(E − V) ψψ′ − V′ψ².

The Schrödinger equation gives (ħ²/m) ψ″ = 2(V − E) ψ. The first two terms therefore cancel, and since V′ = v′ on either side of the step,

P′ = −v′ψ².

P is the flux of momentum along z, and this equation says that it changes at the rate set by the field force −v′.

Integrate over each side. For a bound state P vanishes at both ends, so

P(0⁻) = −∫_{z<0} v′ψ² dz,
−P(0⁺) = −∫_{z>0} v′ψ² dz.

Adding the two,

P(0⁻) − P(0⁺) = −∫ v′ψ² dz.

At the interface ψ and ψ′ are continuous; for ψ′ this uses the equal masses. The kinetic terms and the E terms in P then cancel between the two sides. What remains is the jump of V, which is V(0⁻) − V(0⁺) = U0:

P(0⁻) − P(0⁺) = −U0 ψ(0)².

Hence

U0 ψ(0)² = ∫ v′ψ² dz.

The right side is the mean push towards the barrier and the left side is the push back from the step. No delta function was differentiated.

Q: That holds state by state. Where do the mass and the subband energy go?

A: They affect the shape of ψ, and through it both sides of the balance. For a single electron in a uniform force v′ = eF the right side is eF whatever the shape, so ψ(0)² = eF/U0. For a gas, v′ varies with z and the individual ψᵢ(0)² do depend on the shape. We need the sum. Multiply by Nᵢ and add:

U0 n(0) = ∫ n(z) v′(z) dz.

The populations Nᵢ need not follow any particular distribution.

Q: Now you need v′, and that is the self-consistent field you promised not to compute.

A: We need its average over the density, which is simpler. An electron has charge −e, so v = −eφ. Poisson's equation φ″ = −ρ/ε with ρ = −en gives

v″ = −(e²/ε) n.

Deep in the channel, past the gas, the remaining field comes from the fixed depletion charge. This is negative, has Ndep elementary charges per area, and pushes electrons towards the interface:

v′ → (e²/ε) Ndep.

"Constant depletion field" means that this charge lies farther away than the gas reaches. Integrating v″ from z outwards gives

v′(z) = (e²/ε) [Ndep + S(z)],  S(z) = ∫_z^∞ n(z₁) dz₁.

Q: Stop there. S tends to ns on the barrier side, so v′ stays positive for all z < 0. The potential energy then falls without limit as I go deeper into the barrier. An electron could tunnel out and never return. You have no bound states, and you used bound states to drop P at the ends.

A: The objection is right: taken literally, the model has no bound state. What is missing is the positive charge that balances the structure. In a modulation-doped structure it is a layer of ionised donors in the barrier. Put a sheet of Ndep + ns donors per area at z = −d. Crossing it from right to left lowers v′ by (e²/ε)(Ndep + ns), so beyond the sheet

v′(z) = (e²/ε) [S(z) − ns] = −(e²/ε) ∫_{−∞}^z n(z₁) dz₁.

This tends to zero, so the band edge becomes flat far to the left. States with energies below that flat level are bound, and the force balance applies to them.

Q: Then the average force acquires a piece from the electrons beyond the sheet.

A: Yes. Call their number per area N_out. The subtracted term is a constant for z < −d, so it contributes that constant times N_out:

U0 n(0) = (e²/ε) [Ndep ns + ∫ n S dz − (Ndep + ns) N_out].

For the middle term use S′ = −n, S(−∞) = ns and S(∞) = 0:

∫ n S dz = −∫ S S′ dz = −½ [S²]_{−∞}^{∞} = ns²/2.

The shape of the density has dropped out. Within the model,

U0 n(0) = (e²/ε) [ns (Ndep + ns/2) − (Ndep + ns) N_out].

When N_out is negligible this becomes

n(0) = e² ns (Ndep + ns/2) / (ε U0).

Q: Why half of ns? The field at the interface is nearly that of Ndep + ns.

A: The force has to be averaged over the gas, and electrons on the far side feel only Ndep. One can also count external charges. The mutual repulsion of the electrons adds up to zero total force on the gas. What remains is the pull of the donor sheet and the push of the depletion charge. A plane of σ charges per area exerts the force e²σ/(2ε) on an electron, and both forces point towards the barrier:

e²(Ndep + ns)/(2ε) + e²Ndep/(2ε) = (e²/ε)(Ndep + ns/2).

Multiplying by ns gives the same total.

Q: Which limits should I check?

A: For ns much smaller than 2Ndep, the density at the interface is linear in ns:

n(0) ≈ e² ns Ndep/(ε U0).

This is the single-electron result, with force e²Ndep/ε. For ns much larger than 2Ndep it is quadratic:

n(0) ≈ e² ns²/(2ε U0).

The two contributions are equal at ns = 2Ndep.

For a very high barrier n(0) falls as 1/U0, but the product U0 n(0) stays fixed. It is the pressure on the wall. With a hard wall, ψ(0) = 0 and the balance on the channel side alone reads P(0⁺) = ∫ v′ψ² dz, or

(ħ²/2m) ψ′(0)² = ∫ v′ψ² dz.

The finite barrier joins on to this. Just inside a high barrier ψ′ ≈ κψ with κ² ≈ 2mU0/ħ², so (ħ²/2m) ψ′(0)² ≈ U0 ψ(0)².

The opposite limit, U0 → 0 at fixed sheet distance, is outside the result. The flat level beyond the sheet sinks below the occupied states, and the gas leaves the interface.

Q: I would like numbers, for a material where equal masses are not absurd.

A: Take a hole gas in strained germanium against a germanium-rich SiGe barrier. Counting hole energy upward, the derivation carries over with all charge signs reversed: the sheet in the barrier consists of acceptors and the depletion charge of donors. Rough typical values are a heavy-hole mass of 0.20 m0 along z and 0.06 m0 in the plane, relative permittivity 16, and U0 = 0.13 eV. I take ns = 3×10¹¹ cm⁻², Ndep = 0.5×10¹¹ cm⁻², d = 15 nm and a temperature of 4 K.

In nanometres ns = 3×10⁻³ nm⁻² and Ndep + ns/2 = 2×10⁻³ nm⁻². With e²/ε = 1.131 eV nm,

n(0) = 1.131 × 3×10⁻³ × 2×10⁻³ / 0.13 nm⁻³
  = 5.22×10⁻⁵ nm⁻³ = 5.22×10¹⁶ cm⁻³.

Three quarters of this comes from the ns/2 term.

Q: And a full self-consistent solution, which knows nothing of your formula?

A: Solving the two equations on a mesh and reading n(0) from the wavefunctions gives, in units of 10¹⁶ cm⁻³, 5.2132, 5.2181 and 5.2193 for mesh steps of 0.1, 0.05 and 0.025 nm. The law gives 5.2198. The deviation falls by about four at each halving, as expected of a second-order method, and extrapolation to zero step gives 5.2198. These digits test the identity within the model; they are not an accuracy claimed for germanium.

The density peaks at 34×10¹⁶ cm⁻³, 4.4 nm from the interface, so n(0) is about 15% of the peak. About 1.2% of the gas lies in the barrier.

Q: At 4 K you presumably have one subband, which is the easy case.

A: Not quite. The second subband edge lies at 35.1 meV and the Fermi level at 35.6 meV, both measured from the channel band edge at z = 0. In this Hartree calculation the second subband therefore holds 5.3% of the holes. With the Fermi level so close to the subband edge, that share is sensitive to what the model leaves out: the local exchange discussed below reduces it to about 0.5%, without changing n(0). The ratio of U0 ψᵢ(0)² to the mean force is 0.9999 in each of the two subbands separately.

At 40 K, with ns and everything else fixed, the second subband's share rises to 12.6%, while n(0) stays at 5.218×10¹⁶ cm⁻³, the 4 K value on the same 0.05 nm mesh.

Q: Halve the mass. Surely a lighter particle penetrates more.

A: Its tail in the barrier is longer, but the density from which that tail starts does not change. With the mass along z halved and the in-plane mass, ns, Ndep, U0 and d held fixed, the mean distance of the gas from the interface grows from 6.5 to 7.5 nm. The interface density is 5.219×10¹⁶ cm⁻³, equal to the law within the mesh error.

A different set of inputs, ns = 1.5×10¹¹ cm⁻², Ndep = 2×10¹¹ cm⁻² and U0 = 0.2 eV, gives 2.331×10¹⁶ cm⁻³ from the solution and 2.333×10¹⁶ cm⁻³ from the law.

Q: You added N_out to rescue the argument. Does it ever matter?

A: At d = 15 nm it does not: the share of the gas beyond the sheet is about 2×10⁻¹⁰. Move the sheet to 1 nm and the share becomes 0.274%. The relative correction is then

(Ndep + ns) N_out / [ns (Ndep + ns/2)] = (3.5/2.0) × 0.274% = 0.48%,

which lowers the prediction from 5.220 to 5.195×10¹⁶ cm⁻³. The solution gives 5.193×10¹⁶ cm⁻³, and the remaining 0.03% is the size of the mesh error found above.

A distant sheet brings a different danger. The band edge in the barrier falls by e²(Ndep + ns)/ε = 3.96 meV per nanometre. From 130 meV it reaches the Fermi level at 35.6 meV after

(130 − 35.6)/3.96 ≈ 24 nm,

if the levels in the channel are held at their present values. With the sheet farther away than this, holes would collect beside it in equilibrium, and N_out, or a second layer of charge just in front of the sheet, could no longer be ignored.

Q: Hartree theory leaves out exchange. Does the result collapse when you put it in?

A: Not for a local exchange potential v_x(n). It adds to the total force per area the term

∫ n (dv_x/dz) dz = ∫ n (dv_x/dn) n′ dz.

The integrand is the derivative of a function G(n(z)), where dG/dn = n dv_x/dn. Since n vanishes at both ends, the integral is zero. Local exchange can reshape the gas but cannot push it as a whole.

With the local-density exchange of a uniform gas included, the mean distance shrinks from 6.5 to 5.9 nm, while n(0) remains 5.218×10¹⁶ cm⁻³. I claim this for a local potential that depends on the density alone, with the same function on both sides of the interface.

Q: Now the assumption I trust least. The barrier is another material, so its mass differs.

A: It does, and the difference matters. If the masses are m_B in the barrier and m_W in the channel, the continuous quantity is J = ψ′/m rather than ψ′. The kinetic part of P is then (ħ²/2) m J², and it jumps at the interface:

P(0⁻) − P(0⁺) = (ħ²/2)(m_B − m_W) J² − U0 ψ(0)².

The balance becomes

U0 ψ(0)² = ∫ v′ψ² dz + (ħ²/2)(m_B − m_W) J².

To estimate the new term, neglect the slope of the barrier. Then ψ′ = κψ just inside it, with κ² = 2m_B(U0 − E)/ħ², and so J² = κ²ψ(0)²/m_B². This gives

(ħ²/2)(m_B − m_W) J² ≈ (1 − m_W/m_B)(U0 − E) ψ(0)².

Take m_B = 0.22 m0 and the lowest subband, E = 24.3 meV. The factor multiplying ψ(0)² is 0.0909 × 105.7 = 9.6 meV. Moved to the left side, it reduces the effective offset from 130 to 120.4 meV, so n(0) rises by about 8%. The full solution with these masses gives a rise of 7.8%. A 10% difference in mass thus changes n(0) by nearly as much.

Q: And a different permittivity?

A: In the mean field that matters much less here, because it alters only the force on the small part of the gas in the barrier. With a relative permittivity of 15.2 there, the field in the barrier is larger by 16/15.2 − 1 = 5.3%. The 1.2% of the gas in the barrier feels nearly the force of Ndep + ns, against an average of Ndep + ns/2, so the relative change is

0.012 × (3.5/2.0) × 0.053 ≈ 0.0011.

The solution gives 0.11%. This counts the mean field alone. A permittivity step also creates an image energy for each carrier, about 0.6 meV at 1 nm from the interface. Away from the interface, on either side, its force points from the barrier towards the channel. Across the interface itself the image energy rises from negative to positive values and pushes the other way. The net effect lowers n(0). A rough estimate, with the image potential smoothed over a few tenths of a nanometre at the interface, gives about 1%, which outweighs the mean-field change.

Q: Real germanium channels are also thin and contain background charge.

A: Both fit into the same balance. A second barrier of height U0 beginning at z = W pushes the gas the other way, so

U0 [n(0) − n(W)] = (e²/ε) ns (Ndep + ns/2).

For W = 20 nm the solution gives n(0) = 5.283 and n(W) = 0.065, in units of 10¹⁶ cm⁻³. The difference is 5.218, as required on that mesh, and n(0) itself is 1.2% higher than with one interface.

If the depletion charge is spread through the channel with density N_B, the charge beyond z is Ndep − N_B z. The total force per area then loses (e²/ε) N_B ∫_{z>0} z n dz. For N_B = 10¹⁵ cm⁻³ this lowers n(0) by about 0.3%.

A graded interface can be handled too. If the band edge falls smoothly as U(z) from U0 to zero, the same integration gives

∫ n (−dU/dz) dz = (e²/ε) ns (Ndep + ns/2).

The law then fixes the average of n over the grading, weighted by the slope of the band edge, rather than its value at one plane. The difference is not small. For U(z) = (U0/2)[1 − tanh(2z/w)] with w = 1 nm, a self-consistent solution gives a density at z = 0 about 10% below that of the abrupt interface; for w = 0.5 nm it is about 3% below.

Q: So how far would you trust 5.2×10¹⁶ cm⁻³ for an actual device?

A: Within the single-band picture, to perhaps ten per cent if the offset and the charge densities were known well, the interface were sharp to about half a nanometre, and the barrier mass were near the 0.22 m0 assumed above; a barrier mass of 0.24 m0 alone would raise n(0) by about 15%. An error in U0 enters in inverse proportion, and a small relative error in ns is multiplied by (Ndep + ns)/(Ndep + ns/2), which is 1.75 here. The inputs are rough typical values for strained germanium, not those of a particular wafer. Two assumptions move the number most among those sized here: the equal masses, by about 8% for the barrier mass chosen, and the abrupt interface, by about 10% if the real one is graded over 1 nm. These two shifts have opposite signs.

The single heavy-hole band is also an approximation. Motion in the plane mixes in light holes. With a rough coupling parameter γ₃ = 5.7 and a rough splitting of 70 meV, second-order perturbation theory gives a light-hole share of 3% if the splitting is taken as the only energy denominator. That is too high, because confinement raises the light holes further; allowing for it brings the share to about 1%. Even this small share can raise n(0) by a few per cent if the band-edge step is smaller for light holes than for heavy holes.

The field in the barrier is 0.040 MV/cm, about 0.4 of a rough breakdown field of 0.1 MV/cm. Temperature sets a firmer limit. The band edge beyond the acceptor sheet lies 35 meV above the Fermi level. At 4 K thermal escape is negligible. At 300 K the Boltzmann factor would be 0.26 if the levels stayed where they are. With ns fixed the Fermi level drops on heating and the factor is much smaller, but a barrier tens of nanometres thick offers so many states that it would still hold a noticeable share of the carriers. The condition of negligible N_out would then fail. The number belongs to the cold device. The numerical output below lists most of the values behind these comparisons.

Calculated quantities

```
INPUTS (rough typical Ge hole gas)
mass along z, in plane: 0.20, 0.06 m0
relative permittivity: 16.0
offset U0: 0.130 eV
ns, Ndep: 3.00, 0.50 1e11 cm^-2
sheet distance d: 15.0 nm
MAIN RESULT (4 K)
e^2/epsilon: 1.1309 eV nm
barrier field e(Ndep+ns)/epsilon: 0.0396 MV/cm
n(0) from law: 5.21975 1e16 cm^-3
n(0) solved, mesh 0.100 nm: 5.21322 1e16 cm^-3
n(0) solved, mesh 0.050 nm: 5.21812 1e16 cm^-3
n(0) solved, mesh 0.025 nm: 5.21934 1e16 cm^-3
n(0) extrapolated to zero mesh: 5.21975 1e16 cm^-3
last mesh-halving shift of n(0): 0.0235 %
peak density: 34.471 1e16 cm^-3
peak position: 4.38 nm
mean depth: 6.529 nm
E0, E1, Fermi level: 24.31, 35.06, 35.64 meV
second-subband share, 4 K: 5.344 %
share of gas in barrier: 1.202 %
U0 psi(0)^2 / mean force, i=0,1: 0.99992, 0.99993
TESTS OF SCOPE (mesh 0.05 nm)
40 K: n(0): 5.2181 1e16 cm^-3
40 K: second-subband share: 12.64 %
half mass: n(0): 5.2190 1e16 cm^-3
half mass: mean depth: 7.534 nm
other case: ns 1.5, Ndep 2.0 (1e11 cm^-2), U0 0.2 eV
  n(0) solved, law: 2.3313, 2.3326 1e16 cm^-3
sheet at 1 nm: n(0) solved, exact law: 5.1931, 5.1947 1e16 cm^-3
sheet at 1 nm: share beyond it: 0.2744 %
with exchange: n(0): 5.2180 1e16 cm^-3
with exchange: mean depth: 5.885 nm
NEGLECTED EFFECTS
Ge 20 nm thick: n(0), n(W): 5.2826, 0.0645 1e16 cm^-3
background charge density: 1.0 1e15 cm^-3
  n(0) solved, exact law: 5.2010, 5.2026 1e16 cm^-3
barrier mass 0.22 m0: n(0) shift: 7.76 %
barrier permittivity 15.2: n(0) shift: 0.110 %
image energy 1 nm from interface: 0.58 meV
rough gamma3, hole splitting: 5.7, 70 meV
light-hole admixture estimate: 3.1 %
field / rough breakdown field 0.1 MV/cm: 0.40
share tunnelled beyond sheet: 1.9e-10
barrier level beyond sheet minus Fermi: 35.0 meV
its Boltzmann factor at 4 K, 300 K: 7.7e-45, 0.26
```
